# Why a Field-Like Torque Barely Shifts the Collinear Perpendicular Instability Current

**Q:** My perpendicular tunnel junction seems to have a field-like torque as large as its damping-like torque. When I put it into a single-domain simulation, the critical current hardly moves. How can one of two equal torques matter so little?

**A:** We need the equation of motion with its signs fixed. Let $\mathbf m$ be the unit magnetization of the free layer, $\hat z$ the easy axis, $B_k$ the effective anisotropy field (demagnetization included) and $B_z$ an applied axial field. The polarizer is $\mathbf p=+\hat z$. The Gilbert equation is

$$\dot{\mathbf m}=\mathbf T+\alpha\,\mathbf m\times\dot{\mathbf m},$$

$$\mathbf T=-\gamma\,\mathbf m\times\left[(B_km_z+B_z)\hat z-b\,\mathbf p\right]+\gamma a\,\mathbf m\times(\mathbf m\times\mathbf p).$$

Here $\gamma>0$, and $\alpha$ is the Gilbert damping. The damping-like amplitude $a$ and the field-like amplitude $b=\beta a$ are both in tesla. Positive $a$ pushes $\mathbf m$ away from $\mathbf p$; for $\beta>0$ the field-like field then points along $-\mathbf p$.

**Q:** How does $a$ relate to my current?

**A:** A current density $J$ delivers spin angular momentum $\eta\hbar J/(2e)$ per area and time, with efficiency $\eta$. The layer holds angular momentum $M_st/\gamma$ per area, for magnetization $M_s$ and thickness $t$. The ratio is the rate $\gamma a$, so

$$a=\frac{\hbar\eta J}{2eM_st}.$$

I take $\eta$ as constant. The threshold needs only its value at the starting pole.

**Q:** The damping term contains $\dot{\mathbf m}$ itself. Where does the field-like torque end up once that is solved?

**A:** Take $\mathbf m\times$ the Gilbert equation. Since $\mathbf m\cdot\dot{\mathbf m}=0$, we have $\mathbf m\times(\mathbf m\times\dot{\mathbf m})=-\dot{\mathbf m}$, hence $\mathbf m\times\dot{\mathbf m}=\mathbf m\times\mathbf T-\alpha\dot{\mathbf m}$. Substituting back,

$$(1+\alpha^2)\dot{\mathbf m}=\mathbf T+\alpha\,\mathbf m\times\mathbf T.$$

Collect the axial fields in $B'=B_km_z+B_z-b$. Then

$$\mathbf T=-\gamma B'\,\mathbf m\times\hat z+\gamma a\,\mathbf m\times(\mathbf m\times\hat z).$$

A third cross product gives $\mathbf m\times[\mathbf m\times(\mathbf m\times\hat z)]=-\mathbf m\times\hat z$, so

$$\mathbf m\times\mathbf T=-\gamma B'\,\mathbf m\times(\mathbf m\times\hat z)-\gamma a\,\mathbf m\times\hat z.$$

Adding the pieces,

$$(1+\alpha^2)\dot{\mathbf m}=-\gamma(B'+\alpha a)\,\mathbf m\times\hat z-\gamma(\alpha B'-a)\,\mathbf m\times(\mathbf m\times\hat z).$$

The first term is precession. The second changes the polar angle. Because $\mathbf m\times(\mathbf m\times\hat z)=m_z\mathbf m-\hat z$ has $z$ component $-(1-m_z^2)$,

$$\dot m_z=\frac{\gamma(1-m_z^2)}{1+\alpha^2}\left[\alpha(B_km_z+B_z-b)-a\right].$$

The damping-like amplitude enters as $a$, the field-like one as $\alpha b$.

**Q:** What does that give for the instability current?

**A:** Near $m_z=1$ write $u=m_x+im_y$ and $B_0=B_k+B_z-b$. To first order, $\mathbf m\times\hat z$ becomes $-iu$ and $\mathbf m\times(\mathbf m\times\hat z)$ becomes $u$. Therefore

$$\dot u=\frac{\gamma}{1+\alpha^2}\left[i(B_0+\alpha a)+(a-\alpha B_0)\right]u.$$

The amplitude grows when $a>\alpha B_0$. With $b=\beta a$ the threshold obeys $a=\alpha(B_k+B_z)-\alpha\beta a$, so

$$a_c=\frac{\alpha(B_k+B_z)}{1+\alpha\beta},\qquad 1+\alpha\beta>0.$$

At fixed $B_z$ the relative change due to the field-like torque is

$$\frac{a_c(\beta)}{a_c(0)}-1=-\frac{\alpha\beta}{1+\alpha\beta}.$$

For $\alpha=0.01$ and $\beta=1$ it is $-0.01/1.01=-0.99\,\%$. A 10 % reduction needs $1+\alpha\beta=1/0.9$, or $\beta=11.1$.

For the antiparallel state, at $m_z=-1$, instability means $\dot m_z>0$. The threshold is then $-a=\alpha(B_k-B_z)/(1+\alpha\beta)$: the current reverses, and the factor $1+\alpha\beta$ stays.

**Q:** That is the algebra. What is the physical reason?

**A:** Consider a circular orbit at fixed $m_z$, with $\dot{\mathbf m}=\omega\,\hat z\times\mathbf m$. The field-like torque points along this orbit. It has no $z$ component, so it neither opens nor closes the cone; it changes the speed of precession.

Gilbert damping responds to that speed:

$$\alpha\,\mathbf m\times\dot{\mathbf m}=\alpha\omega(\hat z-m_z\mathbf m).$$

The damping-like torque is $-\gamma a(\hat z-m_z\mathbf m)$. The two cancel when

$$\gamma a=\alpha\omega.$$

At threshold $a=\alpha B_0$, and the precession frequency found above becomes $\omega=\gamma(B_0+\alpha^2B_0)/(1+\alpha^2)=\gamma B_0$. The field-like torque thus lowers the required current by the same fraction as it lowers the frequency.

That fraction is small because the current is small on the scale of the anisotropy. At threshold $a$ is about $\alpha B_k$, so a comparable $b$ is also about $\alpha B_k$, a weak field beside $B_k$.

**Q:** So an axial field is a weak handle on the critical current?

**A:** No. An axial field $B_z=+B_k/2$ raises the parallel-state threshold by 50 %. The factor $\alpha$ multiplies the anisotropy field and the field-like field alike. What makes the field-like torque ineffective is its size at threshold.

**Q:** Some codes add the spin torques directly to the Landau–Lifshitz equation. Would I see the same 1 %?

**A:** The physics is the same, but the coefficients differ. In the solved equation the bracket is $\alpha(B_km_z+B_z)-(a+\alpha b)$. A code that prescribes the final damping-like coefficient prescribes $a'=a+\alpha b$. Its threshold is $a'=\alpha(B_k+B_z)$, whatever field-like coefficient is added. You must know which definition your $\beta$ uses before comparing shifts at the 1 % level.

**Q:** Can you put numbers on a memory cell?

**A:** Take rough typical values for a CoFeB/MgO cell: diameter 30 nm, thickness 1.5 nm, $M_s=1.0$ MA/m, $B_k=0.4$ T, $\alpha=0.01$, $\eta=0.6$, 300 K, and $B_z=0$. Without field-like torque $a_c=0.01\times0.4\ \mathrm T=4.00$ mT. Then

$$J_c=\frac{2eM_st\,a_c}{\hbar\eta}=3.04\ \mathrm{MA/cm^2}.$$

Multiplying by the area $\pi(15\ \mathrm{nm})^2$ gives 21.5 µA. For $\beta=1$, $a_c=4.00/1.01=3.96$ mT, $J_c=3.01$ MA/cm² and the current is 21.3 µA. The field-like field is then also 3.96 mT, or 0.99 % of $B_k$. The threshold frequency falls from 11.21 to 11.10 GHz, the same 1 %.

**Q:** Has the threshold been checked without using the formula?

**A:** Yes, by linearizing the full equation numerically in 32 cases. They covered $\alpha=0.01$ and $0.1$, $\beta=-3,0,1,5$, the parallel state at $B_z=0$ and $\pm0.1$ T, and the antiparallel state at $+0.1$ T. The largest relative difference from the formula was $7\times10^{-11}$.

A second test integrated the motion for 40 ns at $a=3.98$ mT, between the two thresholds of the example. The transverse amplitude shrank to 0.870 of its initial value for $\beta=0$ and grew to 1.151 times it for $\beta=1$.

**Q:** Does instability mean that the bit really switches?

**A:** In this model, at $B_z=0$, yes. With $i=a/a_c$ the bracket in $\dot m_z$ becomes

$$\alpha B_km_z-(1+\alpha\beta)a=\alpha B_k(m_z-i).$$

For $i>1$ it is negative at every $m_z$ between $-1$ and $1$, so nothing stops the reversal. The time from $m_z=m_0$ to the equator is

$$t_s=\frac{1+\alpha^2}{\gamma\alpha B_k}\int_0^{m_0}\frac{dm}{(1-m^2)(i-m)}.$$

Partial fractions turn the integral into

$$\frac{-\ln(1-m_0)}{2(i-1)}+\frac{\ln(1+m_0)}{2(i+1)}+\frac{1}{i^2-1}\ln\frac{i-m_0}{i}.$$

For the starting angle use the thermal rms value. Near the pole the anisotropy energy is $\Delta\,\theta^2$ in units of $k_BT$, with

$$\Delta=\frac{M_sB_kV}{2k_BT}=51.2$$

for free-layer volume $V$. Two transverse directions contribute $\tfrac12$ each, so $\langle\theta^2\rangle=1/\Delta$ and the rms angle is $8.0^\circ$ in this harmonic approximation ($8.1^\circ$ with the full Boltzmann weight).

At 1.5 times the bare threshold the three terms are about $4.63$, $+0.14$ and $-0.86$; unrounded they add to $3.905$. The prefactor is $1/(2\pi\times0.01\times11.21\ \mathrm{GHz})=1.42$ ns, which gives 5.54 ns. At the same current $\beta=1$ raises $i$ from 1.500 to 1.515, and the time drops to 5.42 ns. That is a 2 % change: near the pole the speed scales with $i-1$, which has risen by 3 %. Integration of the full equation confirms both times and ends at $m_z=-1.0000$. These are noiseless times from one starting angle. With thermal noise and a thermal spread of starting angles the mean times are about 4.94 and 4.84 ns, again 2 % apart.

**Q:** In my junction the field-like torque looks quadratic in current. Does that alter the argument?

**A:** The factor $\alpha$ stays, but the signs change. Write $b=\kappa a^2/(\alpha B_k)$, so that $\kappa=1$ makes $b$ equal to $a$ at the bare threshold. Let $x=|a|/(\alpha B_k)$ and $B_z=0$. The two thresholds obey

$$x_P=1-\alpha\kappa x_P^2,\qquad x_{AP}=1+\alpha\kappa x_{AP}^2.$$

To first order they move by $-\alpha\kappa$ and $+\alpha\kappa$. For $\alpha=0.01$, $\kappa=1$, the full solutions give $-0.98\,\%$ and $+1.02\,\%$. The switching loop shifts sideways, while its width hardly changes.

**Q:** But field-like torques are said to be important in spin–orbit devices. Why does the argument fail there?

**A:** There the polarizer lies in the plane, and the field-like field tilts the magnetization. The single-domain model below shows this one mechanism. It has no in-plane assist field and no domain walls, which real devices usually involve, so it is not a full account of them. To treat both geometries together, look at the sum $S$ of the two linear growth rates about an equilibrium. It equals the divergence of the flow $\dot{\mathbf m}$ on the unit sphere.

Flows of the form $\mathbf m\times\nabla f$ have no divergence, which removes all precession terms. The others are surface gradients. The damping-like torque is $-\gamma a\nabla(\mathbf m\cdot\mathbf p)$. The damping of the field terms is $\gamma\alpha\nabla(\tfrac12B_km_z^2-b\,\mathbf m\cdot\mathbf p)$, at $B_z=0$. On the sphere $\nabla^2(\mathbf m\cdot\mathbf p)=-2\,\mathbf m\cdot\mathbf p$ and $\nabla^2m_z^2=2-6m_z^2$, so

$$S=\frac{\gamma}{1+\alpha^2}\left[2(a+\alpha b)\,\mathbf m\cdot\mathbf p-\alpha B_k(3m_z^2-1)\right].$$

With $\mathbf p=\hat z$ and $m_z=1$, $S=0$ returns $a+\alpha b=\alpha B_k$, as before.

Now set $\mathbf p=\hat y$. The torque can be written $\mathbf T=-\gamma\,\mathbf m\times\mathbf F$ with

$$\mathbf F=B_km_z\hat z-b\hat y-a\,\mathbf m\times\hat y=(am_z,\,-b,\,B_km_z-am_x).$$

Equilibrium requires $\mathbf F\parallel\mathbf m$. For small $a/B_k$ and $b/B_k$ this gives $m_z\approx1$ and $m_y\approx-b/B_k=-\beta a/B_k$. If $\beta<0$, the magnetization leans toward the polarizer and the damping-like torque acts as antidamping. Dropping the small $\alpha b$, $S=0$ becomes

$$\frac{2|\beta|a^2}{B_k}=2\alpha B_k\quad\Rightarrow\quad a_c\approx B_k\sqrt{\frac{\alpha}{|\beta|}}.$$

This leading-order result needs both $\alpha/|\beta|$ and $\alpha|\beta|$ to be small. For $\alpha=0.01$, $\beta=-1$ it gives $0.100\,B_k$; the full linearization gives $0.0985\,B_k$.

**Q:** And what would the in-plane threshold be without the field-like torque?

**A:** With $b=0$ the equilibrium is $\mathbf m=(\sin\theta,0,\cos\theta)$. The condition $F_xm_z=F_zm_x$ reads $a\cos^2\theta=B_k\sin\theta\cos\theta-a\sin^2\theta$, or

$$a=\tfrac12B_k\sin2\theta.$$

No such state exists beyond $a=B_k/2$. Nor does it become unstable earlier. Since $\mathbf m\cdot\mathbf p=0$ and $m_z^2>\tfrac12$, $S$ is negative. A small turn $\delta\theta$ produces a torque $\gamma B_k\cos2\theta\,\delta\theta$ along $y$, and a small $\delta m_y$ produces $-\gamma B_k\cos^2\theta\,\delta m_y$ along $\theta$. The product of the growth rates is therefore proportional to $\cos^2\theta\cos2\theta$, which is positive up to $\theta=45^\circ$.

So at $\alpha=0.01$ the change from $\beta=0$ to $\beta=-1$ lowers the in-plane threshold about fivefold, against a 1 % change in the collinear case. The large effect needs $\beta<0$ and small damping. For $\beta=+0.3$ or $+1$ the state lasts to about $0.5\,B_k$, as without the field-like torque, and for $\beta=-1$ the threshold rises to about $0.28\,B_k$ at $\alpha=0.1$ and $0.39\,B_k$ at $\alpha=0.3$. These are thresholds for losing the initial state under a slowly raised, steady current; they do not say where the magnetization ends. Pulses change the ratio. At $\beta=0$ a current switched on abruptly already loses the state between $0.40\,B_k$ and $0.42\,B_k$. At $\beta=-1$ the instability grows slowly: for $B_k=0.4$ T reaching $m_z=0$ from the pole takes about 9 ns at $0.105\,B_k$ and about 1.3 ns at $0.15\,B_k$.

**Q:** My polarizer is probably not perfectly perpendicular. Does a small tilt spoil the collinear result?

**A:** Not for a few degrees. With tilt $\psi$, $\mathbf m$ still points almost along $\hat z$ at these small torques, so $\mathbf m\cdot\mathbf p\approx\cos\psi$. Then $S=0$ gives

$$a_c\approx\frac{\alpha B_k}{(1+\alpha\beta)\cos\psi}.$$

At $5^\circ$ the full linearization finds a 0.38 % increase for $\beta=0$. Adding $\beta=1$ at that same tilt lowers the threshold by 0.98 %. The formula neglects the tilt $m_x\approx-b\sin\psi/B_k$ caused by the field-like field, which multiplies the effect of $\beta$ by about $1-\tan^2\psi$: the shift is 0.86 % at $20^\circ$, vanishes near $45^\circ$ and changes sign beyond.

**Q:** I measure at room temperature with finite pulses. Could heat let the field-like torque in by another door?

**A:** Not for the current needed at a given switching time, in the collinear single-domain model. The thermal field is isotropic and independent of current, so it adds diffusion in $m_z$ with coefficient $D(1-m_z^2)$. At zero current the distribution must be $e^{\Delta m_z^2}$. Balancing drift against diffusion then fixes $D=\gamma\alpha B_k/[2\Delta(1+\alpha^2)]$. With current the drift is proportional to $m_z-i$, and the stationary weight becomes

$$w(m_z)=e^{\Delta(m_z^2-2im_z)}.$$

For $0<i<1$ its minimum is at $m_z=i$. The barrier seen from $m_z=1$, in units of $k_BT$, is

$$\Delta\left[(1-2i)-(i^2-2i^2)\right]=\Delta(1-i)^2.$$

For $b=\beta a$ the field-like torque enters only through $a_c$ in $i$.

The mean time $\tau(m)$ to reach the equator obeys $D\,[(1-m^2)w\tau']'=-w$. There is no flux at the pole, so integration from $m$ to 1 gives

$$\tau'(m)=\frac{1}{D(1-m^2)w(m)}\int_m^1w(m')\,dm'.$$

A second integration, from 0 to 1, gives the mean time from the pole. In the example it is 100 ns at $I/I_c=0.758$, so $\beta=1$ again lowers the current for 100 ns by 1 %. The time at fixed current is more sensitive, because $i$ enters an exponent: $\beta=1$ shortens it by 11 % at 0.758 of the bare threshold and by about 20 % at 0.5 to 0.6 of it. As a check, 1500 random trajectories with $\alpha=0.1$, $\beta=1$, $\Delta=20$, $i=0.8$ gave 0.991 of the time from the integral, within the statistical error of about 2 %.

**Q:** How does all this stand beside a real cell? Could I extract $\beta$ from the critical current?

**A:** I would not try. The parameters are rough but lie in the usual regime of such cells, and a zero-temperature threshold of a few MA/cm² is reasonable for them. Of the corrections estimated here, thermal activation is the largest: for a mean switching time of 100 ns the current is 24 % below $I_c$.

With a rough resistance–area product of 5 Ω µm² and a 1 nm barrier, the threshold voltage is 0.15 V. The barrier field is 1.5 MV/cm, well below a rough breakdown field of 10 MV/cm. A voltage-anisotropy coefficient of 50 fJ/(V m) changes $B_k$, and hence the threshold, by 2.5 %, with a sign set by the voltage polarity. A rough heat path of 50 nm with conductivity 20 W/(m K) gives about 12 K of self-heating. If $J_c$ follows $M_s^2$, with a Curie temperature of 1000 K and a $T^{3/2}$ law for $M_s$, the current falls by 2.3 %. Each of these estimates exceeds the 1 % you want to detect.

**Q:** Is a 30 nm disk a single domain at all?

**A:** At the onset of instability that is a fair approximation. For a rough exchange stiffness of 15 pJ/m, the first nonuniform mode costs an extra 0.45 T of exchange field. If dipolar corrections are ignored, its threshold is $\alpha(0.40+0.45)$ T, about twice that of uniform precession, so the uniform mode goes unstable first. The later reversal is less certain: the domain-wall width of 27 nm is close to the diameter, and a larger disk may reverse by wall motion. I would trust the threshold argument more than the 5.5 ns switching time.

The Oersted field, 0.29 mT at the edge, circulates in the plane and is tiny beside $B_k$.

## Table of computed values

```
Input: B_k = 0.4 T, alpha = 0.01, M_s = 1.0 MA/m
Input: diameter 30 nm, thickness 1.5 nm
Input: efficiency eta = 0.6, temperature 300 K
Threshold formula, worst relative error in 32 cases: 6.7e-11
Critical a, beta=0: 4.0000 mT
Critical a, beta=1: 3.9604 mT
Field-like field at threshold / B_k, beta=1: 0.00990
Critical current density, beta=0: 3.039 MA/cm2
Critical current density, beta=1: 3.008 MA/cm2
Critical current, beta=0: 21.48 uA
Critical current, beta=1: 21.27 uA
Change of critical current by beta=1: -0.990 %
Threshold frequency, beta=0: 11.210 GHz
Threshold frequency, beta=1: 11.099 GHz
Change by an axial field +B_k/2: 50.0 %
beta needed for a 10 % reduction: 11.1
Even field-like torque, parallel state: -0.98 %
Even field-like torque, antiparallel: +1.02 %
Test between thresholds: a = 3.980 mT for 40 ns
Amplitude end/start, beta=0: 0.870
Amplitude end/start, beta=1: 1.151
Stability factor Delta: 51.2
Thermal rms angle: 8.01 degrees
Time to m_z=0 at 1.5 x bare threshold, beta=0: 5.54 ns
Time to m_z=0 at the same current, beta=1: 5.42 ns
Final m_z, beta=0 and 1: -1.0000, -1.0000
In-plane polarizer, beta=-1: critical a / B_k = 0.0985
  leading-order estimate sqrt(alpha) = 0.1000
Passage time, simulated/integral: 0.991
Thermal: I/I_c for a mean switching time of 100 ns: 0.758
Polarizer tilt 5 deg, beta=0: +0.38 %
Polarizer tilt 5 deg, effect of beta=1: -0.98 %
Rough input: RA = 5 Ohm um2, barrier 1 nm
Voltage at threshold: 0.152 V
Barrier field: 1.52 MV/cm (breakdown roughly 10)
Rough input: voltage-anisotropy coefficient 50 fJ/(V m)
Voltage-controlled anisotropy, size of shift: 2.53 %
Rough input: heat path 50 nm, 20 W/(m K)
Rough input: Curie temperature 1000 K
Self-heating: 11.5 K
Current shift by heating, if J_c ~ M_s^2: -2.3 %
Oersted field at the edge: 0.29 mT
Rough input: exchange stiffness 15 pJ/m
Exchange field of first nonuniform mode: 0.45 T
Domain-wall width: 27.2 nm
```
